# Space-group phases and star-wise symmetrization of a plane-wave density: test program

```python
"""
Result under test: if rho(R r + t) = rho(r), then
    rho(RG) = rho(G) exp(-i RG.t),
and the full-mesh density follows from irreducible k-points by averaging
phase-corrected Fourier coefficients over each star of G vectors.

Symbols: R rotation matrix, t fractional translation, G reciprocal lattice
vector, k Bloch vector, rho(G) density coefficient times the cell volume
(electrons per primitive cell). G and k are in units of 2 pi/a, t in a/4.
The model is an fcc crystal with two atoms, at 0 and (1,1,1)a/4, and a
local potential. Energies are in hartree and lengths in bohr.
"""
import itertools
import numpy as np

LATTICE = 10.0
KINETIC = 0.5 * (2 * np.pi / LATTICE) ** 2
CUTOFF = 16.0          # largest |k+G|^2 in (2 pi/a)^2
NFFT = 12              # holds every product of two basis functions
MESH = 4
DIRECT = 0.5 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
RECIP = np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])
POOL = np.array(list(itertools.product(range(-5, 6), repeat=3))) @ RECIP
SPHERE = POOL[np.sum(POOL ** 2, axis=1) <= 4 * CUTOFF]

# Form factors by |G|^2: symmetric and antisymmetric parts of the two atoms
DIAMOND = ({3: -0.10, 8: 0.02, 11: 0.04}, {})
ZINCBLENDE = (DIAMOND[0], {3: 0.03, 4: 0.03, 11: 0.01})


def grid_index(G):
    m = np.rint(np.asarray(G) @ DIRECT.T).astype(int) % NFFT
    return tuple(np.moveaxis(m, -1, 0))


def potential(G, model):
    G = np.asarray(G)
    square = np.sum(G ** 2, axis=-1)
    second_atom = np.exp(-0.5j * np.pi * np.sum(G, axis=-1))
    V = np.zeros(square.shape, complex)
    for shell, value in model[0].items():
        V += np.where(square == shell, value * (1 + second_atom) / 2, 0)
    for shell, value in model[1].items():
        V += np.where(square == shell, value * (1 - second_atom) / 2, 0)
    return V


def density_at_k(k, model, filled=4):
    """Diagonalize at k; return density coefficients and band energies."""
    basis = POOL[np.sum((POOL + k) ** 2, axis=1) <= CUTOFF]
    H = potential(basis[:, None] - basis[None], model)
    H += np.diag(KINETIC * np.sum((basis + k) ** 2, axis=1))
    energy, coeff = np.linalg.eigh(H)
    rho_r = np.zeros((NFFT,) * 3)
    for band in range(filled):
        u = np.zeros((NFFT,) * 3, complex)
        u[grid_index(basis)] = coeff[:, band]
        rho_r += 2 * np.abs(np.fft.ifftn(u) * NFFT ** 3) ** 2
    return np.fft.fftn(rho_r) / NFFT ** 3, energy


def is_lattice_vector(d):
    return np.all(d % 2 == 0) and np.sum(d) % 4 == 0


def space_group(equal_atoms):
    """Find all {R|t} that map the atoms onto atoms of the same kind."""
    atoms = np.array([[0, 0, 0], [1, 1, 1]])
    found = []
    for perm in itertools.permutations(range(3)):
        for signs in itertools.product((1, -1), repeat=3):
            R = np.diag(signs) @ np.eye(3, dtype=int)[list(perm)]
            for t in atoms:
                good = True
                for i, atom in enumerate(atoms):
                    targets = atoms if equal_atoms else atoms[i:i + 1]
                    image = R @ atom + t
                    good &= any(is_lattice_vector(image - x) for x in targets)
                if good:
                    found.append((R, t))
    return found


def phase(G, t):
    return np.exp(-0.5j * np.pi * (np.asarray(G) @ t))


def symmetry_error(rho, ops, sign=1):
    """Largest violation of the phase relation; sign=-1 uses a wrong phase."""
    worst = 0.0
    for R, t in ops:
        RG = SPHERE @ R.T
        predicted = rho[grid_index(SPHERE)] * phase(RG, sign * t)
        worst = max(worst, np.max(np.abs(rho[grid_index(RG)] - predicted)))
    return worst


def group_average(raw, ops):
    out = np.zeros_like(raw)
    for R, t in ops:
        # Row vectors times R are R^-1 G because R is orthogonal
        out[grid_index(SPHERE)] += (phase(SPHERE, t)
                                    * raw[grid_index(SPHERE @ R)] / len(ops))
    return out


def star_of(G0, ops):
    """Star members with one translation each, and the little-group mean."""
    members, little = {}, []
    for R, t in ops:
        G = tuple(int(x) for x in R @ np.asarray(G0))
        members.setdefault(G, t)
        if G == tuple(G0):
            little.append(np.conj(phase(G0, t)))
    return members, np.mean(little)


def star_symmetrize(raw, ops):
    out, done, stars, absent = np.zeros_like(raw), set(), 0, 0
    for row in SPHERE:
        G0 = tuple(int(x) for x in row)
        if G0 in done:
            continue
        members, chi = star_of(G0, ops)
        assert min(abs(chi), abs(chi - 1)) < 1e-12
        allowed = abs(chi) > 0.5
        stars += 1
        absent += not allowed
        amplitude = allowed * np.mean(
            [np.conj(phase(G, t)) * raw[grid_index(G)]
             for G, t in members.items()])
        for G, t in members.items():
            out[grid_index(G)] = phase(G, t) * amplitude
            done.add(G)
    return out, stars, absent


def mesh_orbits(ops, time_reversal):
    points = list(itertools.product(range(MESH), repeat=3))
    left, orbits = set(points), []
    for n in points:
        if n not in left:
            continue
        orbit = set()
        for R, _ in ops:
            for sign in ((1, -1) if time_reversal else (1,)):
                image = sign * (R @ (np.array(n) @ RECIP)) @ DIRECT.T
                assert np.allclose(image, np.rint(image))
                orbit.add(tuple(int(x) % MESH for x in np.rint(image)))
        assert orbit <= left
        left -= orbit
        orbits.append((n, len(orbit)))
    return orbits


def mesh_densities(model):
    result, gap = {}, np.inf
    for n in itertools.product(range(MESH), repeat=3):
        rho, energy = density_at_k(np.array(n) @ RECIP / MESH, model)
        result[n] = rho
        gap = min(gap, energy[4] - energy[3])
    return result, gap


def irreducible_sum(densities, orbits):
    return sum(size * densities[n] for n, size in orbits) / MESH ** 3


def largest(array):
    return float(np.max(np.abs(array)))


def show(z):
    z = complex(z)
    return f"{round(z.real, 5) + 0.0:+.5f} {round(z.imag, 5) + 0.0:+.5f}i"


# Diamond-structure model: direct mesh sum against irreducible points
ops = space_group(True)
assert len(ops) == 48
densities, gap = mesh_densities(DIAMOND)
assert gap > 1e-3
full = sum(densities.values()) / MESH ** 3
orbits = mesh_orbits(ops, False)
raw = irreducible_sum(densities, orbits)
symmetric, n_stars, n_absent = star_symmetrize(raw, ops)
error_star = largest(symmetric - full)
error_phase = symmetry_error(full, ops)
error_wrong = symmetry_error(full, ops, -1)
error_raw = largest(raw - full)
assert abs(full[0, 0, 0] - 8) < 1e-10
assert error_phase < 1e-10 and error_star < 1e-10
assert largest(group_average(raw, ops) - full) < 1e-10
assert error_wrong > 1e-2 and error_raw > 1e-4

# Invariance in real space at random points
rng = np.random.default_rng(7)
points = rng.random((5, 3))


def real_space(x):
    waves = np.exp(2j * np.pi * (x @ SPHERE.T))
    return (waves @ full[grid_index(SPHERE)]).real


error_real = max(largest(real_space(points @ R.T + t / 4)
                         - real_space(points)) for R, t in ops)
assert error_real < 1e-9

# Separate diagonalizations at a general k and at all its images
general_k = np.array([0.11, 0.23, 0.37])
rho_k, _ = density_at_k(general_k, DIAMOND)
error_k = 0.0
for R, t in ops:
    rotated, _ = density_at_k(R @ general_k, DIAMOND)
    expected = phase(SPHERE, t) * rho_k[grid_index(SPHERE @ R)]
    error_k = max(error_k, largest(rotated[grid_index(SPHERE)] - expected))
assert error_k < 1e-10

# A shifted fcc mesh that the rotations do not preserve
shifted = sum(density_at_k((np.array(n) + 0.5) @ RECIP / 2, DIAMOND)[0]
              for n in itertools.product(range(2), repeat=3)) / 8
error_shifted = symmetry_error(shifted, ops)
assert error_shifted > 1e-4

# Filling one state of the threefold level at k=0 breaks the symmetry
partial, gamma_energy = density_at_k(np.zeros(3), DIAMOND, filled=2)
assert np.ptp(gamma_energy[1:4]) < 1e-10
assert symmetry_error(partial, ops) > 1e-3
assert symmetry_error(densities[(0, 0, 0)], ops) < 1e-10

# Allowed and absent stars
star111, chi111 = star_of((1, 1, 1), ops)
star200, chi200 = star_of((2, 0, 0), ops)
star222, chi222 = star_of((2, 2, 2), ops)
raw200 = max(abs(raw[grid_index(G)]) for G in star200)
full200 = max(abs(full[grid_index(G)]) for G in star200)
V222 = abs(potential((2, 2, 2), DIAMOND))
assert abs(chi200) < 1e-12 and full200 < 1e-10 and raw200 > 1e-5
assert abs(chi222 - 1) < 1e-12 and V222 < 1e-14
assert abs(full[grid_index((2, 2, 2))]) > 1e-4

# Zincblende-type model: no inversion, time reversal joins k and -k
zb_ops = space_group(False)
assert len(zb_ops) == 24
zb_densities, zb_gap = mesh_densities(ZINCBLENDE)
assert zb_gap > 1e-3
zb_full = sum(zb_densities.values()) / MESH ** 3
zb_spatial = mesh_orbits(zb_ops, False)
zb_merged = mesh_orbits(zb_ops, True)
assert len(zb_merged) < len(zb_spatial)
zb_errors = []
for zb_orbits in (zb_spatial, zb_merged):
    zb_raw = irreducible_sum(zb_densities, zb_orbits)
    zb_errors.append(largest(star_symmetrize(zb_raw, zb_ops)[0] - zb_full))
assert max(zb_errors) < 1e-10
plus, _ = density_at_k(general_k, ZINCBLENDE)
minus, _ = density_at_k(-general_k, ZINCBLENDE)
error_reversal = largest(plus - minus)
assert error_reversal < 1e-10
assert symmetry_error(zb_full, ops) > 1e-3

print(f"lattice constant a = {LATTICE:.1f} bohr")
print("symmetric form factors by |G|^2 (hartree):", DIAMOND[0])
print(f"cutoff |k+G|^2 = {CUTOFF:.0f} (2 pi/a)^2")
print(f"cutoff energy = {KINETIC * CUTOFF:.4f} hartree")
print("operations:", len(ops), " with t nonzero:",
      sum(bool(np.any(t)) for _, t in ops))
print("mesh points:", MESH ** 3, " irreducible:", len(orbits))
print(f"smallest direct gap on mesh = {gap:.4f} hartree")
print("irreducible k (2 pi/a) and number of points in orbit:")
for n, size in orbits:
    print("  k =", (np.array(n) @ RECIP / MESH).tolist(), " size", size)
print("G vectors:", len(SPHERE), " stars:", n_stars, " absent:", n_absent)
print("star {111}: G | exp(iG.t) | raw rho | product (electrons/cell)")
for G, t in star111.items():
    back = np.conj(phase(G, t))
    value = raw[grid_index(G)]
    print(" ", G, "|", show(back), "|", show(value), "|", show(back * value))
average = np.mean([np.conj(phase(G, t)) * raw[grid_index(G)]
                   for G, t in star111.items()])
print("star average, {111} =", show(average), "electrons/cell")
print("full mesh, rho(1,1,1) =", show(full[grid_index((1, 1, 1))]),
      "electrons/cell")
print("full mesh, rho(-1,-1,-1) =", show(full[grid_index((-1, -1, -1))]),
      "electrons/cell")
print(f"star {{200}}: largest raw |rho| = {raw200:.5f} electrons/cell")
print(f"star {{200}}: largest full |rho| = {full200:.1e} electrons/cell")
print(f"V(2,2,2) magnitude = {V222:.1e} hartree")
print("full mesh, rho(2,2,2) =", show(full[grid_index((2, 2, 2))]),
      "electrons/cell")
print("largest deviations (electrons/cell):")
print(f"  phase relation, full mesh: {error_phase:.1e}")
print(f"  phase relation with wrong sign: {error_wrong:.4f}")
print(f"  raw irreducible sum from full mesh: {error_raw:.5f}")
print(f"  star-symmetrized sum from full mesh: {error_star:.1e}")
print(f"  real-space invariance, density times volume: {error_real:.1e}")
print(f"  general k and its rotated images: {error_k:.1e}")
print(f"  phase relation, shifted 2x2x2 mesh: {error_shifted:.5f}")
print("zincblende antisymmetric form factors (hartree):", ZINCBLENDE[1])
print("zincblende operations:", len(zb_ops), " irreducible k:",
      len(zb_spatial), " with time reversal:", len(zb_merged))
print(f"zincblende symmetrized error with time reversal: {zb_errors[1]:.1e}"
      " electrons/cell")
print(f"zincblende difference between k and -k: {error_reversal:.1e}"
      " electrons/cell")
print("finished without a failed check")
```

Output:

```
lattice constant a = 10.0 bohr
symmetric form factors by |G|^2 (hartree): {3: -0.1, 8: 0.02, 11: 0.04}
cutoff |k+G|^2 = 16 (2 pi/a)^2
cutoff energy = 3.1583 hartree
operations: 48  with t nonzero: 24
mesh points: 64  irreducible: 8
smallest direct gap on mesh = 0.1093 hartree
irreducible k (2 pi/a) and number of points in orbit:
  k = [0.0, 0.0, 0.0]  size 1
  k = [0.25, 0.25, -0.25]  size 8
  k = [0.5, 0.5, -0.5]  size 4
  k = [0.5, 0.0, 0.0]  size 6
  k = [0.75, 0.25, -0.25]  size 24
  k = [1.0, 0.5, -0.5]  size 12
  k = [1.0, 0.0, 0.0]  size 3
  k = [1.0, 0.5, 0.0]  size 6
G vectors: 537  stars: 27  absent: 4
star {111}: G | exp(iG.t) | raw rho | product (electrons/cell)
  (1, 1, 1) | +1.00000 +0.00000i | +1.14470 +1.14470i | +1.14470 +1.14470i
  (1, 1, -1) | +0.00000 +1.00000i | +1.02956 -1.02956i | +1.02956 +1.02956i
  (1, -1, 1) | +0.00000 +1.00000i | +1.08138 -1.08138i | +1.08138 +1.08138i
  (1, -1, -1) | +1.00000 +0.00000i | +1.14470 +1.14470i | +1.14470 +1.14470i
  (-1, 1, 1) | +0.00000 +1.00000i | +1.14470 -1.14470i | +1.14470 +1.14470i
  (-1, 1, -1) | +1.00000 +0.00000i | +1.08138 +1.08138i | +1.08138 +1.08138i
  (-1, -1, 1) | +1.00000 +0.00000i | +1.02956 +1.02956i | +1.02956 +1.02956i
  (-1, -1, -1) | +0.00000 +1.00000i | +1.14470 -1.14470i | +1.14470 +1.14470i
star average, {111} = +1.10008 +1.10008i electrons/cell
full mesh, rho(1,1,1) = +1.10008 +1.10008i electrons/cell
full mesh, rho(-1,-1,-1) = +1.10008 -1.10008i electrons/cell
star {200}: largest raw |rho| = 0.08547 electrons/cell
star {200}: largest full |rho| = 2.1e-16 electrons/cell
V(2,2,2) magnitude = 0.0e+00 hartree
full mesh, rho(2,2,2) = +0.00000 +0.43250i electrons/cell
largest deviations (electrons/cell):
  phase relation, full mesh: 9.2e-16
  phase relation with wrong sign: 3.1115
  raw irreducible sum from full mesh: 0.38946
  star-symmetrized sum from full mesh: 3.6e-15
  real-space invariance, density times volume: 2.0e-14
  general k and its rotated images: 7.6e-15
  phase relation, shifted 2x2x2 mesh: 0.20907
zincblende antisymmetric form factors (hartree): {3: 0.03, 4: 0.03, 11: 0.01}
zincblende operations: 24  irreducible k: 10  with time reversal: 8
zincblende symmetrized error with time reversal: 5.3e-15 electrons/cell
zincblende difference between k and -k: 4.9e-15 electrons/cell
finished without a failed check
```
